# Constant Normal Extension of Front Speed Preserves Signed Distance: verification in Python

```python
"""Result under test: if the speed F of a front is extended as a constant along
the front normals, the solution phi of phi_t + F |grad phi| = 0 that starts as the
signed distance d stays the signed distance while d is smooth (|grad phi| = 1).
Symbols: X(s,t) front point, n outward normal, f normal speed, kappa curvature,
d signed distance (negative inside). Plane vectors are stored as complex numbers.
Example: silicon pillar, radius R, oxide outer radius b, lengths in nm, time in h.
"""
import numpy as np
from scipy.constants import Boltzmann
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline


def dot(a, b):
    return (a * np.conj(b)).real


def front(s, t):
    """Front point and its derivatives X_s, X_ss, X_t (dimensionless test front)."""
    rho = 1 + 0.08*np.cos(3*s) + t*(1 + 0.3*np.cos(3*s + 1))
    rho_s = -0.24*np.sin(3*s) - 0.9*t*np.sin(3*s + 1)
    rho_ss = -0.72*np.cos(3*s) - 2.7*t*np.cos(3*s + 1)
    rho_t = 1 + 0.3*np.cos(3*s + 1)
    e = np.exp(1j*s)
    return rho*e, (rho_s + 1j*rho)*e, (rho_ss - rho + 2j*rho_s)*e, rho_t*e


def front_data(s, t):
    """Point, normal, normal speed and curvature at parameter s."""
    X, Xs, Xss, Xt = front(s, t)
    n = -1j*Xs/abs(Xs)
    return X, n, dot(Xt, n), (np.conj(Xs)*Xss).imag/abs(Xs)**3


def closest(x, t, iterations=7):
    """Signed distance, normal, speed, curvature at the closest front point."""
    s = np.angle(x)
    for _ in range(iterations):
        X, Xs, Xss, _t = front(s, t)
        g = dot(X - x, Xs)
        dg = np.maximum(abs(Xs)**2 + dot(X - x, Xss), 0.1)
        s = s - np.clip(g/dg, -0.2, 0.2)
    X, n, f, kappa = front_data(s, t)
    return dot(x - X, n), n, f, kappa


# ---- local identities of the distance field, by finite differences ----
rng = np.random.default_rng(1)
t0, h = 0.1, 1e-4
s0 = rng.uniform(0, 2*np.pi, 60)
d0 = rng.uniform(-0.2, 0.2, 60)
X0, n0, f0, k0 = front_data(s0, t0)
x0 = X0 + d0*n0


def dist(x, t):
    return closest(x, t, 20)[0]


def speed(x, t):
    return closest(x, t, 20)[2]


def gradient(fun, x, t):
    return ((fun(x+h, t) - fun(x-h, t)) + 1j*(fun(x+1j*h, t) - fun(x-1j*h, t)))/(2*h)


assert np.max(abs(dist(x0, t0) - d0)) < 1e-10
err_grad = np.max(abs(gradient(dist, x0, t0) - n0))
err_rate = np.max(abs((dist(x0, t0+h) - dist(x0, t0-h))/(2*h) + f0))
grad_F = gradient(speed, x0, t0)
err_const = np.max(abs(dot(grad_F, n0)))
ahead = closest(x0 + h*f0*n0, t0 + h, 20)
behind = closest(x0 - h*f0*n0, t0 - h, 20)
err_keep = np.max(abs(ahead[0] - behind[0]))/(2*h)
err_turn = np.max(abs((ahead[1] - behind[1])/(2*h) + grad_F))
q = 3e-4
laplace = (dist(x0+q, t0) + dist(x0-q, t0) + dist(x0+1j*q, t0)
           + dist(x0-1j*q, t0) - 4*d0)/q**2
err_lap = np.max(abs(laplace - k0/(1 + k0*d0)))
assert max(err_grad, err_rate, err_const, err_keep, err_turn) < 1e-4
assert err_lap < 1e-3
assert np.max(abs(grad_F)) > 0.1          # the speed really varies along the front

# ---- grid solution of the level-set equation in polar coordinates ----
T_END, STEPS, BAND = 0.2, 60, 0.1


def solve_grid(nr, nth, along_normals):
    r = np.linspace(0.7, 1.6, nr)[:, None]
    th = np.arange(nth)[None, :]*2*np.pi/nth
    dr, dth = 0.9/(nr - 1), 2*np.pi/nth
    z = r*np.exp(1j*th)
    phi = closest(z, 0.0)[0]

    def slope(p):
        pr = np.empty_like(p)
        pr[2:] = (3*p[2:] - 4*p[1:-1] + p[:-2])/(2*dr)   # upwind: F > 0
        pr[:2] = pr[2]              # edge rows, too far away to reach the band
        pt = (8*(np.roll(p, -1, 1) - np.roll(p, 1, 1))
              - np.roll(p, -2, 1) + np.roll(p, 2, 1))/(12*dth)
        return np.hypot(pr, pt/r)

    def rhs(p, t):
        F = closest(z, t)[2] if along_normals else front_data(th, t)[2]
        return -F*slope(p)

    dt = T_END/STEPS
    for i in range(STEPS):
        t = i*dt
        a = rhs(phi, t)
        b = rhs(phi + dt/2*a, t + dt/2)
        c = rhs(phi + dt/2*b, t + dt/2)
        e = rhs(phi + dt*c, t + dt)
        phi = phi + dt/6*(a + 2*b + 2*c + e)
    d = closest(z, T_END, 20)[0]
    band = abs(d) < BAND
    return (z[band], phi[band], d[band], np.max(abs(phi - d)[band]),
            np.max(abs(slope(phi) - 1)[band]))


coarse = solve_grid(46, 48, True)
fine = solve_grid(91, 96, True)
rays = solve_grid(91, 96, False)
pick = np.where(abs(fine[2]) > 0.02)[0][::4]
markers = front(np.linspace(0, 2*np.pi, 8001), T_END)[0]
brute = np.min(abs(fine[0][pick][:, None] - markers[None, :]), axis=1)
err_brute = np.max(abs(abs(fine[1][pick]) - brute))
assert err_brute < 5e-4 and fine[3] < 5e-4 and fine[4] < 2e-3
assert fine[3] < 0.5*coarse[3]
assert rays[4] > 0.01 and rays[4] > 10*fine[4]
off = abs(rays[2]) > 0.005                # signs agree beyond 0.005 from the front in spite of wrong slope
assert np.all(np.sign(rays[1][off]) == np.sign(rays[2][off]))
sring = np.linspace(0, 2*np.pi, 2000)
kmax = max(np.max(abs(front_data(sring, t)[3])) for t in np.linspace(0, T_END, 21))
assert kmax*BAND < 1

# ---- example: steam oxidation of a silicon pillar, rough typical parameters ----
R0, HOURS, TEMP = 1000.0, 1.0, 1373.15     # nm, h, K
PARABOLIC, LINEAR = 5.0e5, 3.0e3           # B in nm^2/h, B/A in nm/h
GAMMA = 2.25                               # oxide volume per silicon volume
VISC, V_REACT, V_DIFF = 1e12, 12.5e-30, 75e-30   # Pa s, m^3, m^3
ORIENT = 1.4                               # ratio of linear rates between faces
OXIDANT_RATIO = 3e19/4.4e22                # dissolved / consumed oxidant density


def outer(R):
    return np.sqrt(R**2 + GAMMA*(R0**2 - R**2))


def recession(R, lin=LINEAR, par=PARABOLIC):
    return par/(par/lin + 2*R*np.log(outer(R)/R))/GAMMA


def stresses(R):
    """Normal stress at the silicon and pressure in viscous oxide, in Pa."""
    C = (GAMMA - 1)*recession(R)*R*1e-18/3600          # m^2/s, flow u = C/r
    Rm, bm = R*1e-9, outer(R)*1e-9
    return -2*VISC*C*(1/Rm**2 - 1/bm**2), -2*VISC*C/bm**2


def final_radius(rate):
    sol = solve_ivp(lambda t, y: [-rate(y[0])], (0, HOURS), [R0],
                    rtol=1e-9, atol=1e-7, dense_output=True)
    assert sol.success
    return sol.y[0, -1], sol.sol


R1, R_of_t = final_radius(recession)
b1 = outer(R1)
kT = Boltzmann*TEMP
R_orient = final_radius(lambda R: recession(R, lin=ORIENT*LINEAR))[0]
R_react = final_radius(
    lambda R: recession(R, lin=LINEAR*np.exp(stresses(R)[0]*V_REACT/kT)))[0]
R_diff = final_radius(
    lambda R: recession(R, par=PARABOLIC*np.exp(-stresses(R)[1]*V_DIFF/kT)))[0]

# recession speed against a discretized diffusion problem in the annulus
m = 400
w = (b1 - R1)/m
mid = R1 + (np.arange(m) + 0.5)*w
M, source = np.zeros((m+1, m+1)), np.zeros(m+1)
M[0, 0] = -PARABOLIC/2*mid[0]/w - LINEAR*R1
M[0, 1] = PARABOLIC/2*mid[0]/w
for i in range(1, m):
    M[i, i-1], M[i, i], M[i, i+1] = mid[i-1], -mid[i-1] - mid[i], mid[i]
M[m, m] = source[m] = 1.0
speed_fd = LINEAR*np.linalg.solve(M, source)[0]/GAMMA
assert abs(speed_fd/recession(R1) - 1) < 1e-4

# stress formulas against integration of radial force balance, u = C/r
sig1, p1 = stresses(R1)
C1 = (GAMMA - 1)*recession(R1)*R1*1e-18/3600
u = lambda r: C1/r
du = lambda r: (u(r*(1+1e-5)) - u(r*(1-1e-5)))/(2e-5*r)
sig_num = quad(lambda r: 2*VISC*(du(r) - u(r)/r)/r, R1*1e-9, b1*1e-9)[0]
p_num = 2*VISC*du(R1*1e-9) - sig_num
assert abs(sig_num/sig1 - 1) < 1e-5 and abs(p_num/p1 - 1) < 1e-5


def flux_extension(nodes, steps=1000):
    """Grid solution with F = R' R / r; returns phi(R), slope at R, phi(b)."""
    r = np.linspace(500, 2500, nodes)
    dr, dt = r[1] - r[0], HOURS/steps
    phi = r - R0

    def rhs(p, t):
        R = R_of_t(t)[0]
        pr = np.empty_like(p)
        pr[:-2] = (-3*p[:-2] + 4*p[1:-1] - p[2:])/(2*dr)   # upwind: F < 0
        pr[-2:] = pr[-3]
        return recession(R)*R/r*abs(pr)

    for i in range(steps):
        t = i*dt
        a = rhs(phi, t)
        b = rhs(phi + dt/2*a, t + dt/2)
        c = rhs(phi + dt/2*b, t + dt/2)
        e = rhs(phi + dt*c, t + dt)
        phi = phi + dt/6*(a + 2*b + 2*c + e)
    curve = CubicSpline(r, phi)
    return float(curve(R1)), float(curve(R1, 1)), float(curve(b1))


rad_coarse, rad_fine = flux_extension(101), flux_extension(201)
slope_formula = R1/R0
read_formula = np.sqrt(b1**2 - R1**2 + R0**2) - R0
assert abs(rad_fine[0]) < 0.5
assert abs(rad_fine[1] - slope_formula) < 2e-3
assert abs(rad_fine[2] - read_formula) < 0.5

print("TEST FRONT (dimensionless)")
print(f"largest error of grad d = n: {err_grad:.1e}")
print(f"largest error of d_t = -F off the front: {err_rate:.1e}")
print(f"largest |n.grad F|: {err_const:.1e}; largest sampled |grad F|: {np.max(abs(grad_F)):.2f}")
print(f"drift rate of d along x' = F grad d: {err_keep:.1e}")
print(f"error of (grad d)' = -grad F: {err_turn:.1e}")
print(f"error of Laplacian = kappa/(1+kappa d): {err_lap:.1e}")
print(f"end time: {T_END}; band half-width: {BAND}; max|kappa|*half-width: {kmax*BAND:.3f}")
print(f"max|phi-d|, mesh 46x48: {coarse[3]:.2e}; mesh 91x96: {fine[3]:.2e}")
print(f"max| |phi| - marker distance |: {err_brute:.2e}")
print(f"max||grad phi|-1|, normal extension, 46x48: {coarse[4]:.2e}; 91x96: {fine[4]:.2e}")
print(f"max||grad phi|-1|, ray extension, 91x96: {rays[4]:.2e}")
print("SILICON PILLAR IN STEAM (rough typical inputs)")
print(f"initial radius: {R0:.0f} nm; time: {HOURS:.0f} h; temperature: {TEMP:.0f} K")
print(f"B: {PARABOLIC:.2e} nm^2/h; B/A: {LINEAR:.0f} nm/h; A: {PARABOLIC/LINEAR:.1f} nm")
print(f"volume ratio gamma: {GAMMA}")
print(f"initial recession speed: {recession(R0):.0f} nm/h")
print(f"final recession speed: {recession(R1):.1f} nm/h; diffusion solve: {speed_fd:.1f} nm/h")
print(f"final silicon radius R: {R1:.1f} nm; outer oxide radius b: {b1:.1f} nm")
print(f"true oxide thickness b-R: {b1-R1:.1f} nm")
print(f"flux extension, slope at front R/R0: {slope_formula:.4f}")
print(f"  same from grid, 20 nm: {rad_coarse[1]:.4f}; 10 nm: {rad_fine[1]:.4f}")
print(f"  phi at the front from grid, 10 nm: {rad_fine[0]:.3f} nm")
print(f"flux extension, thickness read as phi(b): {read_formula:.1f} nm")
print(f"  same from grid, 20 nm: {rad_coarse[2]:.1f} nm; 10 nm: {rad_fine[2]:.1f} nm")
print(f"thickness error: {read_formula-(b1-R1):.1f} nm = {100*(read_formula/(b1-R1)-1):.1f} %")
print(f"widening of a thin smeared interface, R0/R: {R0/R1:.3f}")
print("NEGLECTED EFFECTS (shift of final radius)")
print(f"linear rate times {ORIENT} (orientation): {R_orient-R1:+.1f} nm")
print(f"viscosity: {VISC:.0e} Pa s; activation volumes: {V_REACT*1e30:.1f}, {V_DIFF*1e30:.0f} A^3")
print(f"final normal stress at silicon: {sig1/1e6:.0f} MPa; oxide pressure: {p1/1e6:.0f} MPa")
print(f"initial oxide pressure in the viscous estimate: {stresses(R0)[1]/1e6:.0f} MPa")
print(f"stress (from unstressed speed) on reaction: {R_react-R1:+.1f} nm; on diffusion: {R_diff-R1:+.1f} nm")
print(f"slope R/R0 with these shifts: {R_orient/R0:.3f}, {R_react/R0:.3f}, {R_diff/R0:.3f}")
print(f"quasi-steady ratio (dissolved/consumed oxidant): {OXIDANT_RATIO:.1e}")
print("checks complete")
```

Output:

```
TEST FRONT (dimensionless)
largest error of grad d = n: 8.8e-09
largest error of d_t = -F off the front: 2.8e-09
largest |n.grad F|: 2.6e-08; largest sampled |grad F|: 1.00
drift rate of d along x' = F grad d: 3.1e-09
error of (grad d)' = -grad F: 3.6e-08
error of Laplacian = kappa/(1+kappa d): 1.4e-07
end time: 0.2; band half-width: 0.1; max|kappa|*half-width: 0.154
max|phi-d|, mesh 46x48: 1.54e-05; mesh 91x96: 2.31e-06
max| |phi| - marker distance |: 7.02e-06
max||grad phi|-1|, normal extension, 46x48: 2.43e-04; 91x96: 2.63e-05
max||grad phi|-1|, ray extension, 91x96: 4.55e-02
SILICON PILLAR IN STEAM (rough typical inputs)
initial radius: 1000 nm; time: 1 h; temperature: 1373 K
B: 5.00e+05 nm^2/h; B/A: 3000 nm/h; A: 166.7 nm
volume ratio gamma: 2.25
initial recession speed: 1333 nm/h
final recession speed: 212.6 nm/h; diffusion solve: 212.6 nm/h
final silicon radius R: 676.7 nm; outer oxide radius b: 1295.2 nm
true oxide thickness b-R: 618.5 nm
flux extension, slope at front R/R0: 0.6767
  same from grid, 20 nm: 0.6766; 10 nm: 0.6767
  phi at the front from grid, 10 nm: 0.007 nm
flux extension, thickness read as phi(b): 489.9 nm
  same from grid, 20 nm: 489.9 nm; 10 nm: 489.9 nm
thickness error: -128.7 nm = -20.8 %
widening of a thin smeared interface, R0/R: 1.478
NEGLECTED EFFECTS (shift of final radius)
linear rate times 1.4 (orientation): -15.3 nm
viscosity: 1e+12 Pa s; activation volumes: 12.5, 75 A^3
final normal stress at silicon: -159 MPa; oxide pressure: -60 MPa
initial oxide pressure in the viscous estimate: -926 MPa
stress (from unstressed speed) on reaction: +4.0 nm; on diffusion: -67.0 nm
slope R/R0 with these shifts: 0.661, 0.681, 0.610
quasi-steady ratio (dissolved/consumed oxidant): 6.8e-04
checks complete
```
